# k-mesh convergence of tight-binding Green functions at complex energies: a program that tests the result

```python
# Result under test: mesh error of the k-averaged Green function G(z)=<1/(z-eps_k)>,
# eps_k=-2t sum cos k_i, falls as exp(-N kappa(z)) on an N^d mesh; the density per spin is
# n = -(1/pi) Im int_C f G dz + 2T Re sum_{n<J} G(z_n), z_n = mu + i pi T (2n+1),
# with C rising at Eb (below the band) to height 2 pi T J and running to +infinity.
# Each energy gets its own mesh; pole n needs about N_0/(2n+1). Energies in eV, T = k_B T.
import numpy as np
from scipy.special import j0, jv, ive, expit, ellipe, zeta
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy import constants as sc
pi = np.pi
t, mu, T, J, Eb, eps, n_leg, n_line = 1.0, -1.0, 0.05, 8, -7.0, 1e-6, 12, 20

def panels(a, b, width, order=12):
    x, w = np.polynomial.legendre.leggauss(order)
    e = np.linspace(a, b, int(np.ceil((b-a)/width))+1)
    h, c = np.diff(e)[:, None]/2, (e[1:]+e[:-1])[:, None]/2
    return (c+h*x).ravel(), (h*w).ravel()
def G_time(z, d):  # reference, no k-mesh
    if z.real < -2*t*d-0.5:
        s, w = panels(0, 40/(-2*t*d-z.real), 0.5)
        return -np.sum(w*np.exp((z+2*t*d)*s)*ive(0, 2*t*s)**d)
    s, w = panels(0, 36/z.imag, 0.5)
    return -1j*np.sum(w*np.exp(1j*z*s)*j0(2*t*s)**d)
def chain(z):  # closed-form G and lambda of the chain
    r = np.sqrt(z-2*t+0j)*np.sqrt(z+2*t+0j)
    return 1/r, -2*t/(z+r)
def axis(N):
    j = np.arange(N//2+1)
    return -2*t*np.cos(2*pi*j/N), np.where((j == 0) | (2*j == N), 1.0, 2.0)/N
def mesh3(func, N):  # explicit N^3 average of func(eps_k)
    e, w = axis(N)
    e2, w2 = np.add.outer(e, e), np.outer(w, w)
    return sum(wi*np.sum(w2*func(ei+e2)) for ei, wi in zip(e, w))
G1 = lambda z, N: np.mean(1/(z+2*t*np.cos(2*pi*np.arange(N)/N)))
G3 = lambda z, N: mesh3(lambda e: 1/(z-e), N)
def G3_fast(z, N):  # one axis summed in closed form
    e, w = axis(N)
    g, lam = chain(z-np.add.outer(e, e))
    return np.sum(np.outer(w, w)*g*(1+lam**N)/(1-lam**N))
def kappa0(z):
    return -np.log(abs(chain(max(abs(z.real)-4*t, 0)+1j*z.imag)[1]))
def bound(z, N):
    eta, E0 = z.imag, max(abs(z.real)-4*t, 0)
    u = max(4*t*t-eta**2, E0**2)
    g = ((u-eta**2-4*t*t)**2+4*u*eta**2)**-0.25
    q = np.exp(-N*kappa0(z))
    return g*(24*q*(1+q)/(1-q)**3+2*q/(1-q))

# ---- chain: closed form, rates
for z in (-0.7+0.05j, 1.9+0.3j, -2.5+0.1j):
    g, lam = chain(z)
    assert abs(g-G_time(z, 1)) < 1e-10
    assert -np.log(abs(lam)) >= np.arcsinh(z.imag/(2*t))
    for N in (5, 16, 41):
        assert abs(G1(z, N)-g*(1+lam**N)/(1-lam**N)) < 1e-11
def rate1(z, a, b):
    g = G_time(z, 1)
    return np.log(abs(G1(z, a)-g)/abs(G1(z, b)-g))/(b-a)
Ec, eta = -0.7, 0.05
v = np.sqrt(4*t*t-Ec**2)
r_in, r_edge = rate1(Ec+1j*eta, 300, 500), rate1(-2*t+1j*eta, 50, 100)
assert abs(r_in*v/eta-1) < 0.01 and abs(r_edge/np.sqrt(eta/(2*t))-1) < 0.01
print(f"chain t={t} eV, eta={eta} eV, E={Ec} eV: v={v:.4f} eV*a")
print(f"  in band: measured rate {r_in:.5f}, eta/v {eta/v:.5f} (1/a)")
print(f"  band edge: measured {r_edge:.5f}, sqrt(eta/2t) {np.sqrt(eta/(2*t)):.5f} (1/a)")

# ---- T=0 metal (algebraic) and gapped chain (exponential)
count = lambda N: np.mean(-2*t*np.cos(2*pi*np.arange(N)/N) < Ec)
n0 = np.arccos(-Ec/(2*t))/pi
nv = 0.5+(quad(lambda y: G1(Ec+1j*y, 50).real, 0, 5, limit=200)[0]
          + quad(lambda y: G1(Ec+1j*y, 50).real, 5, np.inf)[0])/pi
assert abs(nv-count(50)) < 1e-7
print(f"T=0 chain mu={Ec} eV: n exact {n0:.6f}, contour N=50 {nv:.6f}, count {count(50):.6f}")
for a in (50, 500):
    worst = max(N*abs(count(N)-n0) for N in range(a, 2*a))
    assert 0.5 < worst <= 1+1e-9
    print(f"  max N*|n_N-n| for N in [{a},{2*a}): {worst:.4f}")
m = 0.5
Eex = 2/pi*np.sqrt(m*m+4*t*t)*ellipe(4*t*t/(m*m+4*t*t))
gerr = lambda N: abs(np.mean(np.sqrt(m*m+4*t*t*np.cos(pi*np.arange(N)/N)**2))-Eex)
r_gap = np.log(gerr(20)*20**1.5/(gerr(40)*40**1.5))/20
assert abs(r_gap/(2*np.arcsinh(m/(2*t)))-1) < 0.03
print(f"gapped chain m={m} eV: rate {r_gap:.4f}, 2asinh(m/2t) {2*np.arcsinh(m/(2*t)):.4f} (1/cell)")
print(f"  band-energy error N=20 {gerr(20):.2e} eV, N=40 {gerr(40):.2e} eV")

# ---- cubic: aliasing identity against Bessel lattice Green functions
z, N = -1+1.5j, 7
s, w = panels(0, 25, 0.5)
im = sum(1j**(abs(k)*N)*jv(abs(k)*N, 2*t*s) for k in range(-4, 5))
G_images = -1j*np.sum(w*np.exp(1j*z*s)*im**3)
assert abs(G_images-G3(z, N)) < 1e-7 < 1e-3*abs(G3(z, N)-G_time(z, 3))
print(f"cubic z={z} eV N={N}: |G_N-G| {abs(G3(z, N)-G_time(z, 3)):.3e}, bound {bound(z, N):.3e},"
      f" |G_N-images| {abs(G_images-G3(z, N)):.1e} 1/eV")

# ---- contour points: n = Im sum c_j G(z_j)
Delta = 2*pi*T*J
fermi = lambda e: expit(-(e-mu)/T)
zp = mu+1j*pi*T*(2*np.arange(J)+1)
y, wy = panels(0, Delta, 2*Delta, n_leg)
zl = Eb+1j*y
x, wx = panels(Eb, mu+40*T, 0.02, 8)
wx = wx*fermi(x)
Q, al, be = [np.sqrt(wx/wx.sum())], [], []
for k in range(n_line):  # Lanczos: Gauss rule for the weight f(E)
    r = x*Q[k]
    al.append(Q[k]@r)
    for _ in range(2):
        for qv in Q:
            r = r-(qv@r)*qv
    be.append(np.linalg.norm(r))
    Q.append(r/be[-1])
xg, V = eigh_tridiagonal(np.array(al), np.array(be[:-1]))
zs = np.concatenate([zp, zl, xg+1j*Delta])
cs = np.concatenate([np.full(J, 2j*T), -1j*wy/(np.exp((zl-mu)/T)+1)/pi,
                     -wx.sum()*V[0]**2/pi])
M = len(zs)
for level in (-6, -4, -1.1, -1.0, -0.93, 0.5, 6):
    assert abs(np.sum(cs/(zs-level)).imag-fermi(level)) < 1e-8
s, w = panels(0, 36/(pi*T), 0.5)
n_ref = 0.5+T*np.sum(w*np.sin(mu*s)*j0(2*t*s)**3/np.sinh(pi*T*s))
Gref = np.array([G_time(z, 3) for z in zs])
assert abs(np.sum(cs*Gref).imag-n_ref) < 1e-8
print(f"example: t={t}, mu={mu}, T={T}, Eb={Eb} eV, J={J}, eps={eps:.0e}")
print(f"  T = {T*sc.e/sc.k:.1f} K, pi T = {pi*T:.4f} eV, Delta = {Delta:.4f} eV, M = {M}")
print(f"  reference n = {n_ref:.9f} per site and spin")

# ---- one mesh everywhere: plain Fermi sum, error = sum over poles
for N in (20, 60):
    nF = mesh3(fermi, N)
    assert abs(sum(c*G3(z, N) for c, z in zip(cs, zs)).imag-nF) < 1e-8
    d = np.array([2*T*(G3(z, N)-G_time(z, 3)) for z in mu+1j*pi*T*(2*np.arange(30)+1)])
    assert abs(d.sum().real-(nF-n_ref)) < 1e-10
    print(f"same mesh N={N}: n_N-n {nF-n_ref:.4e}; |term| pole0 {abs(d[0]):.2e}, pole1 {abs(d[1]):.2e}")
assert abs(d[1]) < 0.01*abs(d[0])

# ---- mesh chosen per energy
Ns = []
for c, z in zip(cs, zs):
    N = 2
    while abs(c)*bound(z, N) > eps/M:
        N += 1
    Ns.append(N)
Ns = np.array(Ns)
GN = np.array([G3(z, N) for z, N in zip(zs, Ns)])
for z, N, g, gr in zip(zs, Ns, GN, Gref):
    assert abs(g-gr) <= bound(z, N)
    for Nc in (2, 3, N//3+2):
        assert abs(G3(z, Nc)-gr) <= bound(z, Nc)
assert abs(G3_fast(zp[0], 37)-G3(zp[0], 37)) < 1e-11
print("pole  eta/eV  kappa0(1/a)  N_n  N_0/(2n+1)  measured rate/kappa0  2T|G_N-G|")
for n in range(J):
    k0 = kappa0(zp[n])
    assert abs(k0-np.arcsinh(zp[n].imag/(2*t))) < 1e-12
    scan = np.arange(int(np.ceil(5/k0)), int(np.ceil(19/k0))+1)
    err = np.array([abs(G3_fast(zp[n], N)-Gref[n]) for N in scan])
    env = np.maximum.accumulate(err[::-1])[::-1]
    keep = scan*k0 <= 16
    ratio = -np.polyfit(scan[keep], np.log(scan[keep]*env[keep]), 1)[0]/k0
    assert 0.9 < ratio < 1.25  # several images with nearby rates interfere
    print(f"{n:3d}  {zp[n].imag:.4f}  {k0:.4f}  {Ns[n]:4d}  {Ns[0]/(2*n+1):6.1f}  {ratio:.3f}"
          f"  {2*T*abs(GN[n]-Gref[n]):.1e}")
n_ad = np.sum(cs*GN).imag
assert abs(n_ad-n_ref) < eps
bad = 2*T*abs(G3(zp[0], Ns[1])-Gref[0])
assert bad > 10*eps/M
assert abs(mesh3(fermi, Ns[0])-n_ref) < eps
print(f"budget per point eps/M = {eps/M:.2e}; pole 0 on the mesh of pole 1: {bad:.2e}")
print(f"rising leg N from {Ns[J:J+n_leg].min()} to {Ns[J:J+n_leg].max()},"
      f" line N from {Ns[J+n_leg:].min()} to {Ns[J+n_leg:].max()}")
print(f"kappa0 at foot of leg {kappa0(Eb+0j):.4f}, on line at mu {kappa0(mu+1j*Delta):.4f} (1/a)")
print(f"poles part {np.sum((cs*GN)[:J]).imag:.7f}, leg {np.sum((cs*GN)[J:J+n_leg]).imag:.7f},"
      f" line {np.sum((cs*GN)[J+n_leg:]).imag:.7f}")
print(f"adaptive n = {n_ad:.9f}, error {n_ad-n_ref:.2e}")
cost = Ns.astype(float)**3
print(f"k-points (full zone): total {cost.sum():.4e}, pole 0 {cost[0]:.4e}, uniform {M*cost[0]:.4e}")
print(f"shares: pole0 {cost[0]/cost.sum():.4f}, pole1 {cost[1]/cost.sum():.4f},"
      f" poles 2-7 {cost[2:J].sum()/cost.sum():.4f}, contour {cost[J:].sum()/cost.sum():.4f}")
print(f"saving over using the first pole's mesh at every point: factor {M*cost[0]/cost.sum():.1f}")
odd = 2.0*np.arange(10**6)+1
assert abs(np.sum(odd**-3)-7*zeta(3)/8) < 1e-10 and abs(np.sum(odd**-2)-pi**2/8) < 1e-6
assert abs(np.sum(1/odd)-np.sum(1/odd[:1000])-0.5*np.log(1000)) < 1e-6
assert abs(cost[:J].sum()/cost[0]-7*zeta(3)/8) < 0.02
print(f"pole cost / first pole {cost[:J].sum()/cost[0]:.4f}; 7zeta(3)/8 {7*zeta(3)/8:.4f},"
      f" pi^2/8 {pi**2/8:.4f}")
print(f"d=1 sum 1/(2n+1): J=8 {np.sum(1/odd[:8]):.4f}, J=1000 {np.sum(1/odd[:1000]):.4f}")
print("finished without a failed check")
```

Output:

```
chain t=1.0 eV, eta=0.05 eV, E=-0.7 eV: v=1.8735 eV*a
  in band: measured rate 0.02669, eta/v 0.02669 (1/a)
  band edge: measured 0.15844, sqrt(eta/2t) 0.15811 (1/a)
T=0 chain mu=-0.7 eV: n exact 0.386182, contour N=50 0.380000, count 0.380000
  max N*|n_N-n| for N in [50,100): 0.9876
  max N*|n_N-n| for N in [500,1000): 0.9977
gapped chain m=0.5 eV: rate 0.4959, 2asinh(m/2t) 0.4949 (1/cell)
  band-energy error N=20 3.35e-07 eV, N=40 5.83e-12 eV
cubic z=(-1+1.5j) eV N=7: |G_N-G| 2.342e-04, bound 8.541e-02, |G_N-images| 9.1e-12 1/eV
example: t=1.0, mu=-1.0, T=0.05, Eb=-7.0 eV, J=8, eps=1e-06
  T = 580.2 K, pi T = 0.1571 eV, Delta = 2.5133 eV, M = 40
  reference n = 0.357160975 per site and spin
same mesh N=20: n_N-n 2.4344e-03; |term| pole0 3.22e-03, pole1 1.22e-04
same mesh N=60: n_N-n -1.4881e-05; |term| pole0 6.83e-05, pole1 2.33e-09
pole  eta/eV  kappa0(1/a)  N_n  N_0/(2n+1)  measured rate/kappa0  2T|G_N-G|
  0  0.1571  0.0785   239   239.0  1.073  5.4e-12
  1  0.4712  0.2335    78    79.7  1.029  3.5e-11
  2  0.7854  0.3832    47    47.8  1.046  3.7e-11
  3  1.0996  0.5253    34    34.1  1.100  3.2e-11
  4  1.4137  0.6583    27    26.6  1.100  2.5e-11
  5  1.7279  0.7818    23    21.7  1.084  3.1e-11
  6  2.0420  0.8962    20    18.4  1.064  1.8e-11
  7  2.3562  1.0019    18    15.9  1.028  3.0e-11
budget per point eps/M = 2.50e-08; pole 0 on the mesh of pole 1: 1.16e-05
rising leg N from 12 to 18, line N from 3 to 17
kappa0 at foot of leg 0.9624, on line at mu 1.0517 (1/a)
poles part -0.0613768, leg 0.1235218, line 0.2950159
adaptive n = 0.357160975, error -4.34e-11
k-points (full zone): total 1.4436e+07, pole 0 1.3652e+07, uniform 5.4608e+08
shares: pole0 0.9457, pole1 0.0329, poles 2-7 0.0131, contour 0.0084
saving over using the first pole's mesh at every point: factor 37.8
pole cost / first pole 1.0486; 7zeta(3)/8 1.0518, pi^2/8 1.2337
d=1 sum 1/(2n+1): J=8 2.0218, J=1000 4.4356
finished without a failed check
```
